Bending stiffness and wrinkling threshold of a compressed solid surface

1. Premises and conventions

A solid fills the half-space z ≤ 0. Its flat surface is z = 0, and the outward normal points along +z. Displacements are u, v along x, y and w along z. They are small and periodic in x and y, and they stay bounded at depth. Angle brackets ⟨…⟩ denote the average over one period cell of the flat surface. All energies are per unit area of the flat surface.

Premise 1 (bulk). The solid is a linear elastic continuum at all wavelengths considered, free of stress in the flat state. It is first taken as isotropic, with shear modulus G > 0, Poisson ratio ν between −1 and 1/2, and Young modulus E = 2G(1 + ν). Section 8 extends the result to cubic crystals.

Premise 2 (surface stretching). J is the ratio of deformed to flat area of a surface element with a fixed set of atoms. Its energy per flat area is

γ₀ + f (J − 1).

The derivative with respect to J is f, the isotropic surface stress. Tension counts as f > 0, compression as f < 0. The constant γ₀ multiplies a fixed reference area and drops out of all energy differences.

Premise 3 (surface bending). Curvature adds the energy ½B(κ₁ + κ₂)² per flat area, with κ₁, κ₂ the principal curvatures and B ≥ 0 the bending modulus. The flat surface has no spontaneous curvature. A surface whose energy depends on strain and on curvature is a Steigmann–Ogden surface; premises 2 and 3 select a simple member of that class.

Goal: find the normal stiffness k(q) against a ripple of wavenumber q, then the compression at which k first vanishes.

2. Surface energy to second order

A surface point moves to (x + u, y + v, w). The two tangent vectors are

t₁ = (1 + ∂x u, ∂x v, ∂x w),
t₂ = (∂y u, 1 + ∂y v, ∂y w).

The area ratio is J = |N| with N = t₁ × t₂. The components are

Nx = −∂x w + second order,
Ny = −∂y w + second order,
Nz = (1 + ∂x u)(1 + ∂y v) − ∂y u ∂x v.

Since Nx and Ny are of first order while Nz is close to 1, the square root expands as

J = Nz + ½(Nx² + Ny²) + third order
  = 1 + ∂x u + ∂y v + D + ½|∇w|² + third order,

where ∇ acts in the surface and

D = ∂x u ∂y v − ∂y u ∂x v = ∂x(u ∂y v) − ∂y(u ∂x v).

The terms ∂x u, ∂y v and D are derivatives of periodic functions. Their averages vanish. Hence

⟨f (J − 1)⟩ = ½ f ⟨|∇w|²⟩.

Two consequences follow. There is no first-order term, so the flat state is in equilibrium for any f. And the tangential surface displacements drop out, so the surface exerts no tangential force on the bulk to first order.

To first order κ₁ + κ₂ equals ∇²w up to a sign fixed by convention. The sign disappears in the square, and the bending energy is ½B⟨(∇²w)²⟩.

For the ripple w = a cos qx, with ⟨sin² qx⟩ = ⟨cos² qx⟩ = 1/2:

surface energy = (a²/4)(f q² + B q⁴).   [1]

3. Which bulk field belongs to a given ripple

The surface energy depends on w alone. For a prescribed w(x, y) at z = 0 the rest of the displacement field therefore adjusts to minimise the bulk energy.

Claim: the minimiser is the elastic equilibrium field with the prescribed w and zero shear traction at z = 0.

Proof. Let this field have stress σ, decaying with depth, and bulk energy U₀. A competitor differs from it by a displacement η with η_z = 0 at the surface. Its energy is

U₀ + (cross term) + U[η].

The cross term is the integral of σ contracted with ∇η. Since the divergence of σ vanishes in equilibrium, the divergence theorem turns this integral into the surface average of traction times η. The normal traction multiplies η_z = 0, and the tangential traction is zero. The cross term vanishes. Since U[η] ≥ 0, no competitor has a lower energy.

4. Elastic field under a ripple

Take w = a cos qx at the surface, with q > 0. The problem does not depend on y, and v = 0. Equilibrium without body force requires

(1 − 2ν)∇²(u, w) + (∂x, ∂z)θ = 0,   θ = ∂x u + ∂z w,

where from here to the end of this section ∇² = ∂x² + ∂z². Trial field, decaying towards z → −∞:

u = (d + g qz) exp(qz) sin qx,
w = (a + c qz) exp(qz) cos qx.

The dilatation is

θ = q [d + a + c + (g + c) qz] exp(qz) cos qx.

The Laplacian of (P + Q qz) exp(qz) cos qx is 2Q q² exp(qz) cos qx, and the same holds with sin in place of cos.

The x equation, divided by q² exp(qz) sin qx, reads

2(1 − 2ν) g − [d + a + c + (g + c) qz] = 0.

It must hold at every depth. The part linear in z gives g = −c. The constant part gives d + a + c = −2(1 − 2ν)c, so

d = −a − (3 − 4ν)c.

With g = −c the z equation reads 2(1 − 2ν)c + (d + a + c) = 0. That is the same condition, so both equations are satisfied.

The constant c follows from zero shear traction at z = 0:

σxz = G(∂z u + ∂x w) = G q (d + g − a) sin qx
    = −2G q [a + 2(1 − ν)c] sin qx = 0,

c = −a / [2(1 − ν)],
d = a(1 − 2ν) / [2(1 − ν)].

At the surface this gives

∂z w = q(a + c) cos qx = q a (1 − 2ν)/[2(1 − ν)] cos qx,
θ = −2(1 − 2ν) c q cos qx = q a (1 − 2ν)/(1 − ν) cos qx.

The normal traction is

σzz = 2G ∂z w + [2Gν/(1 − 2ν)] θ
    = [G q a/(1 − ν)] (1 − 2ν + 2ν) cos qx
    = [G q a/(1 − ν)] cos qx.

Define the plane-strain modulus

E* = E/(1 − ν²) = 2G(1 + ν)/[(1 − ν)(1 + ν)] = 2G/(1 − ν).

Then σzz = ½E* q a cos qx. The bulk energy equals half the work of the surface traction on the surface displacement:

bulk energy = ½⟨σzz w⟩ = E* q a²/8.   [2]

5. Normal stiffness and criterion for stability

The sum of [1] and [2] is

W = (a²/4) k(q),
k(q) = E* q/2 + f q² + B q⁴.   [3]

Meaning of k: let an external normal traction t cos qx pull on the surface. Its potential energy is −⟨t cos qx · a cos qx⟩ = −ta/2. The total a²k/4 − ta/2 is stationary at t = k a. So k is traction amplitude per displacement amplitude, a stiffness per area.

General ripples: a periodic w of zero mean is a sum of waves with amplitudes aₙ and wavevectors of length qₙ in various directions. Bulk and surface are isotropic in the plane, so [3] serves for each direction. The bulk fields superpose linearly and keep zero shear traction, so by section 3 their sum is the minimiser for the summed ripple. Products of different waves average to zero. Hence W = Σ aₙ² k(qₙ)/4.

The mean of w is a rigid shift and costs nothing. Displacements with w = 0 at the surface cost bulk energy, which is not negative. The flat state is therefore stable against ripples if k(q) > 0 for all q > 0, and unstable if k(q) < 0 for some q.

For f ≥ 0 all terms of k are non-negative and the first is positive. The flat state is stable. Instability requires compression, f = −|f|.

6. Compression without bending stiffness

For B = 0 and f < 0,

k = q (E*/2 − |f| q).

This is negative for

q > E*/(2|f|).   [4]

Any compression, however weak, makes the continuum unstable at short enough wavelengths. The elastic term grows as q, the compressive term as q², and nothing stops the latter.

7. Threshold with bending stiffness

Let B > 0. Define

q_c = (E*/4B)^(1/3),   f_c = 3B q_c² = 3 (E*/4)^(2/3) B^(1/3).

Then E*/2 = 2B q_c³. Expanding the product gives

(q − q_c)²(q + 2q_c) = q³ − 3q_c² q + 2q_c³.

Multiplication by Bq turns the right side into Bq⁴ − f_c q² + E* q/2. Therefore, for f of either sign,

k(q) = B q (q − q_c)²(q + 2q_c) + (f + f_c) q².   [5]

The first term is never negative for q > 0 and vanishes at q = q_c alone. Three cases follow.

f > −f_c: k > 0 at every q > 0. Stable.
f = −f_c: k = 0 at q_c, positive elsewhere. Marginal.
f < −f_c: k(q_c) < 0. Unstable.

Wrinkling thus requires

|f| > f_c = 3 (E*/4)^(2/3) B^(1/3),   [6]

and it sets in at the wavenumber q_c, wavelength 2π/q_c.

Solved for the bending modulus, the stability condition |f| < f_c reads

B > B_min = 16|f|³/(27 E*²).   [7]

Reduced form. With s = q/q_c and r = |f|/f_c for a compressed surface,

k/(B q q_c³) = s³ − 3rs + 2.   [8]

The elastic term E* q/2 contributes the 2. Relative to it, the stiffness is

k/(E* q/2) = 1 − (3rs − s³)/2.

The derivative of 3rs − s³ is 3(r − s²), positive for s < √r and negative beyond. The greatest relative softening occurs at s = √r, which means

q_m = q_c √r = √(|f|/3B),

and there

k/(E* q_m/2) = 1 − r^(3/2).   [9]

This vanishes at r = 1, in agreement with [6].

Unstable band for r > 1. Put s = 2√r cos φ in [8]. Since 4cos³φ − 3cos φ = cos 3φ, the zeros obey

cos 3φ = −r^(−3/2).

With β = arccos r^(−3/2), between 0 and π/2, two zeros are

s₋ = 2√r cos[(π + β)/3],   s₊ = 2√r cos[(π − β)/3].

Both angles lie between 0 and π/2, so both zeros are positive. The cubic has no s² term, so its zeros sum to zero and the third is negative. The cubic is positive at s = 0, hence negative between s₋ and s₊. Ripples with s₋ < q/q_c < s₊ are unstable.

Check against section 6: let B → 0 at fixed f < 0. Then f_c → 0 and r → ∞. At s = 1 the cubic equals 3 − 3r < 0, so s₋ < 1. From 3r s₋ = 2 + s₋³ it follows that s₋ < 1/r, thus s₋³ → 0 and r s₋ → 2/3. The lower edge of the band tends to

q = (2/3) q_c f_c/|f| = E*/(2|f|),

because q_c f_c = 3B q_c³ = 3E*/4. The upper edge exceeds q_m = √(|f|/3B), which grows without bound. This is [4].

8. Cubic crystals: two-sided bounds

A cubic crystal has three elastic constants C₁₁, C₁₂, C₄₄ instead of two. Its stiffness can be enclosed between those of two isotropic solids.

Let eᵢⱼ be the strains in the cubic axes, θ = e₁₁ + e₂₂ + e₃₃ the dilatation, and dᵢ = eᵢᵢ − θ/3. The energy density is

½C₁₁(e₁₁² + e₂₂² + e₃₃²) + C₁₂(e₁₁e₂₂ + e₂₂e₃₃ + e₃₃e₁₁) + 2C₄₄(e₁₂² + e₂₃² + e₃₁²).

Using Σeᵢᵢ² = Σdᵢ² + θ²/3 and 2(e₁₁e₂₂ + e₂₂e₃₃ + e₃₃e₁₁) = θ² − Σeᵢᵢ², it becomes

½Kθ² + C′ Σdᵢ² + 2C₄₄(e₁₂² + e₂₃² + e₃₁²),

K = (C₁₁ + 2C₁₂)/3,   C′ = (C₁₁ − C₁₂)/2.

An isotropic solid has the same form with C′ = C₄₄ = G. Suppose 0 < C′ < C₄₄ and K > 0. Then for every strain the cubic density is at least that of the isotropic solid (K, G = C′), and at most that of the isotropic solid (K, G = C₄₄).

An inequality valid for every strain field also holds for the minima over all fields with the same surface w. The surface terms are identical on both sides. The total energy of any ripple on the cubic crystal therefore lies between the two isotropic totals, for any direction of the ripple and any orientation of the surface.

The isotropic relations E = KG/(K/3 + G/9) and ν = (K/2 − G/3)/(K + G/3) give

E* = 4G(K + G/3)/(K + 4G/3).   [10]

Let E₁* belong to G = C′ and E₂* to G = C₄₄. Let f₁ and f₂ be the values of f_c from [6] with these moduli. Then

|f| < f₁: the cubic crystal is stable,
|f| > f₂: the cubic crystal is unstable.   [11]

The wrinkling threshold lies between f₁ and f₂.

Surface stretching stiffness. Suppose the surface energy also contains ½M(J − 1)² with M ≥ 0. To second order this adds ½M(∂x u + ∂y v)², which is not negative. Every energy that was positive remains positive, so the stability statement in [11] survives for any such M.

9. Illustration: oxygen-covered Ni(001) under compressive surface stress

Bulk data: room-temperature elastic constants of fcc nickel as compiled by D. N. Blaschke,

C₁₁ = 248.1 GPa, C₁₂ = 154.9 GPa, C₄₄ = 124.2 GPa.

Surface data: the oxygen-covered surface is a model with isotropic f and B. Its surface stress is assumed to be f = −4 N/m, and its bending modulus is assumed to be B = 1 eV. The verdict below belongs to this model.

Step 1, moduli.

K = 186 GPa,
C′ = 46.6 GPa, smaller than C₄₄, so [11] applies.
From [10]: E₁* = 151 GPa and E₂* = 321 GPa.

Step 2, threshold from [6].

f₁ = 18.4 N/m,
f₂ = 30.3 N/m.

The assumed |f| = 4 N/m lies below f₁. The flat surface is stable against ripples in every direction.

Step 3, margin. The ratio is r = |f|/f₁ = 0.218. For the softer isotropic solid the greatest softening occurs at q_m = 2.88 nm⁻¹, a wavelength of 2.18 nm. The terms of [3] there are

E₁* q_m/2 = 218 GPa/nm,
|f| q_m² = 33.3 GPa/nm, entering with a minus sign,
B q_m⁴ = 11.1 GPa/nm,
k = 196 GPa/nm.

The ratio of k to the elastic term is 0.898, equal to 1 − r^(3/2) as [9] requires. By the bound of section 8, the stiffness of the nickel model at this q is at least the k listed.

Step 4, role of bending. With B = 0 the same compression would leave the crystal stable at wavelengths above 4π|f|/E₁* = 0.332 nm and make it unstable below 4π|f|/E₂* = 0.156 nm, by [4] and the two bounds. By [7] with E₁*, any B above 10.3 meV is enough to remove the instability at all wavelengths. The assumed B exceeds this value, and the model surface stays flat.